# How large is the absorption step of a quantum-well subband?

**Question.** In the simplest picture, the interband absorption of a quantum well at normal incidence rises in steps, one for each allowed pair of electron and hole subbands. How large is a step? How does it scale with gap, masses and well width, and in what sense is it set by $\pi\alpha$, with $\alpha=e^2/4\pi\varepsilon_0\hbar c$?

**Answer.** The electronic part of the problem fixes a sheet conductance $\sigma$, and the surroundings turn it into an absorptance. The treatment assumes independent electron–hole pairs, full valence and empty conduction subbands, in-plane polarization along $x$, and a well in the $xy$ plane that is symmetric under $z\to-z$, axially symmetric and much thinner than the wavelength. Excitons are considered last.

### Conductance of one step

Let $H(\mathbf k)$ be the subband Hamiltonian at in-plane wave vector $\mathbf k$ and $V_x=\partial H/\partial k_x$. A vector potential $A_0\cos\omega t$ along $x$ shifts $k_x$ by $eA/\hbar$ (electron charge $-e$), so to first order $H'=(eA_0/2\hbar)\,V_x\,(e^{-i\omega t}+e^{i\omega t})$. The golden rule, multiplied by $\hbar\omega$ and divided by the area $S$, gives the absorbed power per area,

$$\frac{P}{S}=\hbar\omega\,\frac{2\pi}{\hbar}\Big(\frac{eA_0}{2\hbar}\Big)^2\frac1S\sum_{\mathbf k,c,v}|\langle c|V_x|v\rangle|^2\,\delta(E_{cv}-\hbar\omega).$$

The field $-\dot A$ has amplitude $\omega A_0$, so $P/S=\tfrac12\,\mathrm{Re}\,\sigma\,\omega^2A_0^2$. Equating the two gives $\mathrm{Re}\,\sigma=(\pi e^2/\hbar^2\omega)\,S^{-1}\sum|V_x|^2\delta$. In units of $\sigma_0=e^2/4\hbar=60.85\ \mu\mathrm S$ the prefactor is $4\pi/\hbar\omega$. With $u=k^2$, $S^{-1}\sum_{\mathbf k}=\int k\,dk\,d\phi/4\pi^2=(1/4\pi)\int du\,\langle\cdot\rangle_\phi$, and the factors $4\pi$ cancel:

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac1{\hbar\omega}\int_0^\infty du\sum_{c,v}\bar M_{cv}(u)\,\delta\big(E_{cv}(u)-\hbar\omega\big).\tag{1}$$

Here $c$ and $v$ label doublets, because inversion combined with time reversal makes each subband twofold degenerate at each $\mathbf k$, and $\bar M$ is $|V_x|^2$ summed over the four pairs of states and averaged over $\phi$. Near the edge of one pair $E_{cv}=E_0+bu$ with $b=\hbar^2/2\mu$, where $\mu$ is the in-plane reduced mass. For $b>0$ the delta function gives $1/b$ when $\hbar\omega>E_0$ and zero below, so the step in $\sigma/\sigma_0$ is

$$F=\frac{M}{E_0\,b},\qquad M=\bar M(0).\tag{2}$$

The width does not appear explicitly, since the two-dimensional density of states per area does not contain it.

### From conductance to absorptance

Place the sheet between indices $n_1$ (incident side) and $n_2$, and set $s=\sigma/\varepsilon_0c$. The tangential electric field is continuous, $1+r=t$. The magnetic field, of size $n\varepsilon_0c\,E$ in each wave, jumps by the sheet current, $n_1(1-r)-n_2t=st$. Inserting $r=t-1$ gives $t=2n_1/(n_1+n_2+s)$. The dissipated power $\tfrac12\mathrm{Re}\,\sigma|t|^2E_{\rm in}^2$ divided by the incident intensity $\tfrac12n_1\varepsilon_0cE_{\rm in}^2$ is

$$\mathcal A=\frac{4n_1\,\mathrm{Re}\,s}{|n_1+n_2+s|^2}.\tag{3}$$

For $\sigma=\sigma_0$, $s=e^2/4\hbar\varepsilon_0c=\pi\alpha=2.29\,\%$. To first order in $s$ a step therefore absorbs $F\pi\alpha$ in vacuum, $4F\pi\alpha/(1+n_s)^2$ on a substrate of index $n_s$ lit from vacuum, and $F\pi\alpha/n$ inside a medium of index $n$. The quantity that can be independent of material is $\sigma$, and the absorptance carries an index factor.

### The matrix element

The model is the eight-band Kane Hamiltonian in the basis $(S,X,Y,Z)\otimes$ spin. With $h=\hbar^2/2m_0$ and the Kane energy $E_P$, the coupling is $\langle S|H|X\rangle=i\mathcal Pk_x$, likewise for $Y$ and $Z$, with $\mathcal P^2=E_Ph$. The free-electron term and remote bands together add $+ahk^2$ to the $S$ states and an isotropic $-\gamma hk^2$ to the valence states. Spin–orbit coupling puts the $j=1/2$ states a distance $\Delta$ below $j=3/2$. At $\mathbf k=0$, $V_x$ connects $S$ with $X$ of the same spin, so $|V_x|^2$ is $\mathcal P^2$ times the weight of $X$ in the valence state. Up to phases,

$$|hh\rangle=\frac{(X+iY)\!\uparrow}{\sqrt2},\quad|lh\rangle=\frac{2Z\!\uparrow-(X+iY)\!\downarrow}{\sqrt6},\quad|so\rangle=\frac{Z\!\uparrow+(X+iY)\!\downarrow}{\sqrt3},$$

with $X$ weights $1/2$, $1/6$, $1/3$. The Kramers partners double these, so in the bulk $M=\mathcal P^2$, $\mathcal P^2/3$ and $2\mathcal P^2/3$.

In a well $k_z\to-i\partial_z$ couples $S$ to $Z$. The heavy-hole states contain no $Z$, so at $\mathbf k=0$ they decouple and have a single normalized envelope $g_n(z)$. The electron state mixes with $lh$ and $so$, and its $S$ envelope $f_n(z)$ has norm $w_S<1$. Then $M=\mathcal P^2O$ with $O=|\langle g_n|f_n\rangle|^2\le w_S$ by the Cauchy–Schwarz inequality, and (2) becomes

$$F=\frac{E_Ph\,O}{E_0\,\hbar^2/2\mu}=\frac{E_P\,\mu}{m_0E_0}\,O.\tag{4}$$

The energy in the denominator is the onset $E_0$, gap plus confinement, and not the bulk gap.

### Why $E_P\mu/E_0$ varies little

Write $H=H_0+k\,V_x(0)+k^2D$ for $\mathbf k$ along $x$, with $D=ah$ on $S$ and $-\gamma h$ on valence components. Inside a doublet the first-order term vanishes: $V_x(0)$ connects even $S$ with odd $X$ and is odd under inversion, while Kramers partners share one parity. The second-order $2\times2$ matrix is a multiple of the identity, because the doublet stays degenerate, and hence equals half its trace. With $W_{dm}$ the four-pair sum of $|V_x|^2$ between doublets $d$ and $m$,

$$b_d=\langle D\rangle_d+\frac12\sum_{m\ne d}\frac{W_{dm}}{E_d-E_m},\qquad b=b_c-b_v.\tag{5}$$

The term $m=v$ in $b_c$ is $+M/2E_0$ and the term $m=c$ in $b_v$ is $-M/2E_0$, so the repulsion of the two doublets contributes $b_{\rm mut}=M/E_0$ to $b$. Comparison with (2) gives

$$F=\frac{b_{\rm mut}}{b_{\rm mut}+b_{\rm rest}}.\tag{6}$$

The step height is the fraction of the inverse reduced mass that the two subbands produce in each other. A larger matrix element strengthens each transition and raises $b_{\rm mut}$ by the same factor, which lightens the pair and thins the density of states. The two effects cancel fully only when $b_{\rm rest}$ is zero or grows in proportion.

For an isolated pair $b_{\rm rest}=0$ and $F=1$. Such a pair is described by two spin copies of $H=\eta(k_x\sigma_x+k_y\sigma_y)+\tfrac12E_g\sigma_z=\tfrac12\varepsilon\,\mathbf n\cdot\boldsymbol\sigma$, with transition energy $\varepsilon^2=E_g^2+4\eta^2u$. Since $\sigma_x^2=1$ and $\langle+|\sigma_x|+\rangle=n_x$, completeness gives $|\langle+|\sigma_x|-\rangle|^2=1-n_x^2$. With $n_x=2\eta k\cos\phi/\varepsilon$ the angular average is $\langle n_x^2\rangle=2\eta^2u/\varepsilon^2=\tfrac12(1-E_g^2/\varepsilon^2)$, so two copies give $\bar M=\eta^2(1+E_g^2/\varepsilon^2)$. Also $du/d\varepsilon=\varepsilon/2\eta^2$, and (1) yields

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac12\Big(1+\frac{E_g^2}{(\hbar\omega)^2}\Big).$$

The velocity $\eta$ has cancelled. The value is 1 at the edge and tends to $1/2$ far above it. Propagating this model in time under a weak pulse and measuring the absorbed energy tests the prefactor of (1) without the golden rule. It gave 0.8460 against 0.8472 and 0.5432 against 0.5450 for two sets of velocity, gap and frequency.

### An estimate for the first step

In eight bands the electron is also repelled by light-hole and split-off states. For an estimate of c1–hh1, take the bulk weights in (5), set $O=w_S=1$, use $E_0$ for the distance to $hh$ and $lh$ and $E_0+\Delta$ for $so$, and drop the coupling of hh1 to other valence subbands:

$$\frac{b_c}{h}=a+\frac{E_P}2\Big[\frac1{E_0}+\frac1{3E_0}+\frac2{3(E_0+\Delta)}\Big],\qquad-\frac{b_v}{h}=\gamma+\frac{E_P}{2E_0}.$$

The first expression with $E_0\to E_g$ is the Kane mass $m_0/m_e$. Dividing the sum by $b_{\rm mut}/h=E_P/E_0$ and collecting $\tfrac12+\tfrac16+\tfrac12=\tfrac76$,

$$\frac1F\approx\frac76+\frac{E_0}{3(E_0+\Delta)}+\frac{(a+\gamma)E_0}{E_P}.\tag{7}$$

$E_P$ survives in the remote term alone. Without that term the estimate runs from $6/7$ for $\Delta\gg E_0$ to $2/3$ for $\Delta\ll E_0$. This is the range of the estimate, not a bound on the true $F$, because $b_{\rm rest}$ has negative parts that were dropped. The near-constancy requires $|a+\gamma|E_0\ll E_P$. In a real crystal the remote valence terms depend on direction, the $\gamma$ that enters here is the in-plane one, and $a+\gamma$ can have either sign. In the opposite limit the masses are set by remote bands and $F\approx E_P/[(a+\gamma)E_0]$ depends on each parameter. The width enters (7) through $E_0$.

### Worked example

The parameters are round model values: $E_g=0.8$ eV, $\Delta=0.4$ eV, $E_P=22$ eV, $a=1$, $\gamma=2.5$, width $L=10$ nm, conduction and valence offsets 1.0 and 0.6 eV. The barrier has the same $E_P$, $\Delta$, $a$, $\gamma$. The well is repeated with 10 nm barriers, the walls are smoothed over 0.4 nm, and $H$ is diagonalized in plane waves. The bulk mass is $m_0/m_e=1+\tfrac{22}3(2/0.8+1/1.2)=25.44$.

The first levels are $E_{c1}=0.8604$ eV and $E_{hh1}=-0.0090$ eV, so $E_0=0.8694$ eV (1426 nm), with $w_S=0.959$ and $O=0.938$. A finite difference of the eigenvalues gives $\mu=0.0294\,m_0$, and (4) gives $F=22\times0.0294\times0.938/0.8694=0.70$. The sum (5), tested against that finite difference, splits $m_0/\mu=b/h$ into four parts: mutual 23.74, remote 3.36, repulsion of c1 by other subbands 9.77, and repulsion of hh1 by other subbands $-2.89$. The total is 33.98, and $23.74/33.98=0.699$. A larger basis gives 0.699 again, and the full integral (1) averaged over the first 3 meV above the onset gives 0.697. The step is $s=0.699\times2.2925\,\%=1.60\,\%$.

The estimate is $1/F=1.167+0.228+0.138=1.533$, or $F=0.652$, which is 7 % below the computed value. Dividing the computed parts by the mutual one gives $1+0.412+0.142-0.122$, against $1+0.395+0.138$ from (7). The first three terms nearly agree, and the difference comes from the dropped repulsion of hh1, which flattens it.

A scan over $E_g=0.4$, 0.8, 1.6 eV and $L=5$, 10, 15 nm, with other parameters fixed, changes $\mu$ from 0.017 to $0.052\,m_0$, a factor 3.0, while $F$ stays between 0.61 and 0.77, a factor 1.24. $F$ exceeds the estimate by 4 to 8 % of the estimate. At $E_g=0.8$ eV, tripling the width moves $F$ from 0.67 to 0.71. The choice of denominator matters for narrow gaps. At $E_g=0.4$ eV, $E_P\mu/m_0E_g$ is $22\times0.0249/0.4=1.37$ for 5 nm and $22\times0.0171/0.4=0.94$ for 15 nm, whereas $E_P\mu/m_0E_0$ is $22\times0.0249/0.634=0.86$ and $22\times0.0171/0.450=0.84$. Confinement raises $\mu$ and $E_0$ together. $E_P$ and $\Delta$ were not scanned, so the weak dependence on them rests on (7).

### Higher steps

For c2–hh2 the edge formula fails in this example. The parts are $17.50+3.09+7.87-30.53=-2.07$, so $b<0$ and the printed $F=-8.5$ is not a step height. The transition energy first falls with $k$, and the delta function in (1) then places weight $M/E_0|b|$ below $E_0$, over the range where the parabola holds. That range is tiny: the transition energy turns upward near $k=0.02$ nm$^{-1}$ after a fall of about 0.01 meV, so the onset is not visibly shifted. At the turning point $dE_{cv}/du=0$, so the factor $1/|dE_{cv}/du|$ from the delta function diverges, and this transition starts with a narrow peak instead of a step. The $-30.53$ is an upward repulsion of hh2 by states beneath it. The c1–lh1 onset at 0.9029 eV puts lh1 at $0.8604-0.9029=-0.0425$ eV, 7 meV below hh2 at $-0.0356$ eV. The coupling is allowed: lh1 has even valence envelopes, its $S$ admixture comes from $\partial_z$ and is odd, and $g_2$ is odd. For the even $g_1$ it vanishes. Taken alone, the lh1 term in (5) contributes about $-27$ of the $-30.53$. Without this one near-degeneracy $b$ would be positive. The total is a near-cancellation, so even its sign depends on details of the well: with the walls smoothed over 0.25 nm it is $+1.2$ and there is no dip, and with 0.6 nm it is $-10.7$ and the dip is 0.18 meV. Over the same range $F$ for c1–hh1 stays at 0.70 and $F$ for c3–hh3 moves between 0.85 and 0.81. For c3–hh3, $F=12.67/15.10=0.84$.

A measure less sensitive to such a near-degeneracy is (1), with all heavy-hole, light-hole, split-off and mixing-induced transitions, averaged between successive c$n$–hh$n$ onsets. The average of $\sigma/\sigma_0$ is 0.89 from 0.869 to 1.050 eV and 1.72 from 1.050 to 1.295 eV, a rise of 0.83. The first window gives 0.87 for $L=6$ nm at $E_g=0.8$ eV and 0.84 for $E_g=1.6$ eV at $L=10$ nm. In the cases computed (the first window of three wells and the second window of one) each subband index adds 0.8 to $0.9\,\sigma_0$, somewhat below $\sigma_0$. The c1–hh1 step in these wells is 0.6 to $0.7\,\sigma_0$ high at its edge. Both ranges belong to the model's isotropic remote term $a+\gamma=3.5$ and are not a rule for III-V wells. Literature-type Luttinger parameters with the Kane part removed give an in-plane remote sum of about $+1.7$ for InGaAs, $-0.4$ for GaAs and $-2.1$ for InAs. In the same 10 nm well with the same offsets (axial approximation, one basis size) they give $F\approx0.75$, 0.8 and 0.85 and first-window averages of about 1.0, 1.0 and $1.1\,\sigma_0$. The window average differs from this edge value because it includes the other transitions and the change of each contribution above its edge. The width sets the spacing of the steps (first window 0.18 eV at 10 nm, 0.37 eV at 6 nm) and barely affects the first-window average (0.89 against 0.87).

For the first window $s=0.891\times2.2925\,\%=2.04\,\%$. To first order the absorptance is 2.04 % in vacuum, $2.044\times4/2.5^2=1.31\,\%$ on a substrate with $n_s=1.5$, and $2.044/3.5=0.58\,\%$ inside index 3.5. Keeping $s$ in the denominator of (3) gives 2.00, 1.29 and 0.58 %. Equation (3) was tested against the Airy formula for an absorbing slab of vanishing thickness. A 10 nm slab of background index $n_b=3.5$ gives 1.88, 1.24 and 0.58 %. In vacuum the reduction follows from the background polarization current $-i\omega\varepsilon_0(n_b^2-1)E$ (time factor $e^{-i\omega t}$), which adds $-ik_0L(n_b^2-1)$ to $s$ at leading order in $k_0L$. With $k_0L=2\pi\times10/1426=0.0441$ this term has size 0.496, and $4\times0.0204/(2.020^2+0.496^2)=1.89\,\%$, near the slab value.

### Excitons

With parabolic bands and a constant matrix element the pair is created at zero separation, so the continuum absorption is multiplied by $\mathcal S=|\psi(0)|^2/|\psi_{\rm free}(0)|^2$ at equal far amplitude. In units of the effective Rydberg and Bohr radius, with excess energy $\kappa^2$, the strictly two-dimensional $s$-wave obeys $rR''+R'+(\kappa^2r+2)R=0$. Setting $R=e^{i\kappa r}G$ gives $rG''+(1+2i\kappa r)G'+(i\kappa+2)G=0$. With $x=-2i\kappa r$ and division by $-2i\kappa$ this is Kummer's equation $xG''+(1-x)G'-\beta G=0$, $\beta=\tfrac12-i/\kappa$. The solution with $G(0)=1$ has the large-$x$ term $e^xx^{\beta-1}/\Gamma(\beta)$, and since $R$ is real its other term is the complex conjugate. From $\ln x=\ln2\kappa r-i\pi/2$, $|x^{\beta-1}|^2=e^{-\pi/\kappa}/2\kappa r$, and $|\Gamma(\tfrac12+iy)|^2=\pi/\cosh\pi y$. The squared far amplitude is thus $e^{-\pi/\kappa}\cosh(\pi/\kappa)$ times the free one, for which $\beta=\tfrac12$. Rescaling to equal amplitude,

$$\mathcal S=\frac{e^{\pi/\kappa}}{\cosh(\pi/\kappa)}=\frac2{1+e^{-2\pi/\kappa}},$$

which was tested by integrating the radial equation. It is 2 at the edge and tends to 1 for $\kappa\gg2\pi$. With $\mu=0.0294\,m_0$ and dielectric constant $n_b^2$, the Rydberg is 2.67 meV and the Bohr radius 22 nm. At 20 and 100 meV above the edge $\kappa=2.74$ and 6.12, and $\mathcal S=1.82$ and 1.47. A well of finite width weakens the attraction at short range. Replacing $2/r$ by $2/\sqrt{r^2+r_0^2}$ with the model choice $r_0=L/4=2.5$ nm lowers $\mathcal S$ to 1.17 and 1.04. With this softening the correction at 20 and 100 meV above the edge, the only energies computed, is 17 and 4 % of the independent-pair value, while in the strictly two-dimensional limit it is comparable to the step itself. The softened form is not derived from the envelopes, and the result depends on that choice. Averaging $2/\sqrt{r^2+(z-z')^2}$ over the ground-state envelopes of a hard-wall well of the same width keeps a logarithmic singularity at $r\to0$ and gives $\mathcal S=1.28$ and 1.11. Bound excitons add lines below each onset that (1) does not contain.

The numerical check printed below lists the values used, except the depth of the c2–hh2 dip, the separate lh1 term, the dependence on wall smoothing, the InGaAs, GaAs and InAs wells and the envelope-averaged factors 1.28 and 1.11, which it does not compute.

## Values computed for the example and the checks

```
h = 0.038100 eV nm^2, sigma0 = 60.853 uS, pi*alpha = 2.2925 %
Eg=0.8 Dso=0.4 EP=22.0 Vc=1.0 Vv=0.6 eV; a=1.0 gam=2.5
L=10.0 nm, barrier 10 nm, smoothing 0.4 nm, n_b=3.5, n_s=1.5, P2=0.8382 eV^2 nm^2
Dirac v=1.0 gap=1.0 w=1.2: sigma/sigma0 driven 0.8460, formula 0.8472
Dirac v=0.4 gap=0.6 w=2.0: sigma/sigma0 driven 0.5432, formula 0.5450
bulk M/P2: hh 1.0000, lh 0.3333, so 0.6667; m0/m_e = 25.444
n=1: Ec=0.8604 Ehh=-0.0090 E0=0.8694 eV, wS=0.959 O=0.938
  mu=0.0294 m0, F=0.699; m0/mu: mutual 23.74 remote 3.36 c-other 9.77 v-other -2.89
n=2: Ec=1.0141 Ehh=-0.0356 E0=1.0498 eV, wS=0.882 O=0.835
  mu=-0.4837 m0, F=-8.466; m0/mu: mutual 17.50 remote 3.09 c-other 7.87 v-other -30.53
n=3: Ec=1.2152 Ehh=-0.0795 E0=1.2947 eV, wS=0.820 O=0.746
  mu=0.0662 m0, F=0.839; m0/mu: mutual 12.67 remote 2.87 c-other 6.35 v-other -6.79
c1-lh1 onset 0.9029 eV; F1 larger basis 0.699; estimate 0.652
spectrum sigma/sigma0: first 3 meV 0.697, window1 0.891, window2 1.719, rise 0.827
Eg=0.8 eV L=6.0 nm: window1 0.952-1.317 eV, sigma/sigma0 0.868
Eg=1.6 eV L=10.0 nm: window1 1.649-1.785 eV, sigma/sigma0 0.836
scan Eg=0.4 eV L=5.0 nm: E0=0.634 eV O=0.822 mu=0.0249 m0 F=0.709 est=0.679
scan Eg=0.4 eV L=10.0 nm: E0=0.493 eV O=0.879 mu=0.0191 m0 F=0.749 est=0.700
scan Eg=0.4 eV L=15.0 nm: E0=0.450 eV O=0.916 mu=0.0171 m0 F=0.765 est=0.707
scan Eg=0.8 eV L=5.0 nm: E0=0.998 eV O=0.885 mu=0.0345 m0 F=0.674 est=0.640
scan Eg=0.8 eV L=10.0 nm: E0=0.869 eV O=0.938 mu=0.0294 m0 F=0.699 est=0.652
scan Eg=0.8 eV L=15.0 nm: E0=0.835 eV O=0.963 mu=0.0278 m0 F=0.706 est=0.656
scan Eg=1.6 eV L=5.0 nm: E0=1.756 eV O=0.944 mu=0.0520 m0 F=0.614 est=0.582
scan Eg=1.6 eV L=10.0 nm: E0=1.649 eV O=0.976 mu=0.0480 m0 F=0.625 est=0.589
scan Eg=1.6 eV L=15.0 nm: E0=1.623 eV O=0.987 mu=0.0469 m0 F=0.627 est=0.591
max/min over scan: mu 3.04, F 1.24
wavelength at onset 1426.2 nm; s for hh1 1.602 %, window1 2.044 %
A window1 vacuum: first order 2.044 %, sheet 2.003 %, 10 nm slab 1.876 %
A window1 substrate: first order 1.308 %, sheet 1.287 %, 10 nm slab 1.237 %
A window1 embedded: first order 0.584 %, sheet 0.581 %, 10 nm slab 0.581 %
exciton units (eps = n_b^2): Ry = 2.67 meV, aB = 22.0 nm, softening L/4 = 2.5 nm
20 meV above edge: kappa 2.74, Sommerfeld 2D 1.817, softened 1.165
100 meV above edge: kappa 6.12, Sommerfeld 2D 1.472, softened 1.042
```
